# Coexisting Liquid and Solid Silicon-Germanium at 1450 K as Ideal Solutions

## Problem

An alloy of silicon and germanium is held at \(T=1450\) K and about 1 bar. Silicon melts at a higher temperature than this and germanium at a lower one, so the alloy may be partly liquid and partly solid. Take these rough typical values for the pure elements:

- silicon: melting point \(T_{\rm Si}=1687\) K, fusion enthalpy \(H_{\rm Si}=50\) kJ/mol;
- germanium: melting point \(T_{\rm Ge}=1211\) K, fusion enthalpy \(H_{\rm Ge}=37\) kJ/mol.

(a) What are the compositions of a liquid and a solid that coexist in equilibrium? (b) If the whole charge has equal numbers of Si and Ge atoms, what share of the atoms is in the solid?

Composition is given by \(x\), the atomic fraction of silicon, with \(x_L\) for the liquid and \(x_S\) for the solid. Molar quantities refer to one mole of atoms.

The melting data alone do not settle the question, because they say nothing about how the elements behave when mixed. Two assumptions supply the rest.

1. Both phases are ideal solutions at every composition: mixing costs no enthalpy, and the atoms are arranged at random. The solid is free of stress.
2. The fusion enthalpies do not depend on temperature.

## The free energies

**Pure elements.** Let \(D_i\) be the molar Gibbs energy of pure liquid \(i\) minus that of pure solid \(i\). At the melting point the two are in equilibrium, so \(D_i(T_i)=0\). Since \(D_i=H_i-T\,\Delta S_i\), the fusion entropy is \(\Delta S_i=H_i/T_i\). A constant fusion enthalpy implies a constant fusion entropy, because the two change with temperature through the same heat-capacity difference, here zero. Hence

\[
D_i(T)=H_i-T\frac{H_i}{T_i}=H_i\left(1-\frac{T}{T_i}\right).
\]

At 1450 K this gives

\[
D_{\rm Si}=50\left(1-\tfrac{1450}{1687}\right)=7.02\ \text{kJ/mol},\qquad
D_{\rm Ge}=37\left(1-\tfrac{1450}{1211}\right)=-7.30\ \text{kJ/mol}.
\]

The signs say that pure silicon prefers to be solid and pure germanium prefers to be liquid.

**Mixing.** The number of ways to place \(N_{\rm Si}\) and \(N_{\rm Ge}\) atoms on \(N=N_{\rm Si}+N_{\rm Ge}\) sites is \(W=N!/(N_{\rm Si}!\,N_{\rm Ge}!)\). With Stirling's formula, \(\ln N!\approx N\ln N-N\), the linear terms cancel and

\[
\ln W\approx N\ln N-N_{\rm Si}\ln N_{\rm Si}-N_{\rm Ge}\ln N_{\rm Ge}
=-N\left[x\ln x+(1-x)\ln(1-x)\right].
\]

The entropy \(k_B\ln W\) enters the Gibbs energy as \(-Tk_B\ln W\). A liquid has no fixed sites; using the same expression for it is part of the ideal-solution assumption. Measuring energies from the pure solids, the molar Gibbs energies are

\[
g_S(x)=m(x),\qquad g_L(x)=xD_{\rm Si}+(1-x)D_{\rm Ge}+m(x),
\]
\[
m(x)=RT\left[x\ln x+(1-x)\ln(1-x)\right].
\]

Here \(RT=12.06\) kJ/mol. Two derivatives will be needed:

\[
m'(x)=RT\ln\frac{x}{1-x},\qquad m''(x)=\frac{RT}{x(1-x)}>0 .
\]

## First estimate by scaling

A sample split into two phases has a Gibbs energy on the straight chord joining the points \((x_L,g_L)\) and \((x_S,g_S)\), because both its composition and its energy are averages weighted by the same amounts. The lowest chord is the line tangent to both curves. Its position can be estimated from where the curves cross, how much their slopes differ there, and how strongly they bend.

**Where they cross.** The mixing term is the same in both phases, so \(g_L=g_S\) at the composition \(x^*\) where the melting energies balance:

\[
x^*D_{\rm Si}+(1-x^*)D_{\rm Ge}=0
\quad\Rightarrow\quad
x^*=\frac{-D_{\rm Ge}}{D_{\rm Si}-D_{\rm Ge}}=\frac{7.302}{14.326}=0.510 .
\]

**How far apart the tangent points lie.** At any given \(x\) the slope of the liquid curve, taken with its sign, exceeds that of the solid curve by \(D_{\rm Si}-D_{\rm Ge}\). Replace both curves near \(x^*\) by parabolas with the curvature \(c=RT/[x^*(1-x^*)]\). If the solid curve has slope \(s\) at \(x^*\), equal slopes at the two tangent points require

\[
s+(D_{\rm Si}-D_{\rm Ge})+c(x_L-x^*)=s+c(x_S-x^*),
\]

so that

\[
x_S-x_L=\frac{D_{\rm Si}-D_{\rm Ge}}{c}=x^*(1-x^*)\,\frac{D_{\rm Si}-D_{\rm Ge}}{RT}.
\]

The separation is set by the contrast in melting energy divided by the thermal energy. The contrast pulls silicon into the solid and germanium into the liquid, and the entropy of mixing resists.

**How they are placed about \(x^*\).** A tangent to a parabola of curvature \(c\), touching it at a distance \(u\) from \(x^*\), passes \(cu^2/2\) below the parabola's value at \(x^*\). Both parabolas have the same value there, so a shared tangent needs \(u_L^2=u_S^2\). The two points differ, so \(u_L=-u_S\), and they lie symmetrically about \(x^*\).

With the numbers,

\[
x_S-x_L\approx0.510\times0.490\times\frac{14.326}{12.056}=0.297,
\]
\[
x_L\approx0.5097-0.1485=0.361,\qquad x_S\approx0.5097+0.1485=0.658 .
\]

## Exact solution of the model

**Chemical potentials.** Let a phase contain \(n_{\rm Si}\) and \(n_{\rm Ge}\) moles, with \(n=n_{\rm Si}+n_{\rm Ge}\), \(x=n_{\rm Si}/n\) and \(G=n\,g(x)\). Adding silicon at fixed \(n_{\rm Ge}\) changes \(x\) at the rate \(\partial x/\partial n_{\rm Si}=1/n-n_{\rm Si}/n^2=(1-x)/n\). Adding germanium changes it at the rate \(-n_{\rm Si}/n^2=-x/n\). Therefore

\[
\mu_{\rm Si}=g+(1-x)g',\qquad \mu_{\rm Ge}=g-xg' .
\]

For the mixing term the silicon expression gives

\[
\frac{m+(1-x)m'}{RT}=x\ln x+(1-x)\ln(1-x)+(1-x)\left[\ln x-\ln(1-x)\right]=\ln x .
\]

The corresponding germanium expression is

\[
\frac{m-xm'}{RT}=x\ln x+(1-x)\ln(1-x)-x\left[\ln x-\ln(1-x)\right]=\ln(1-x).
\]

The linear part of \(g_L\) contributes \(D_{\rm Si}\) to the first potential and \(D_{\rm Ge}\) to the second. Writing \(x_{i,L}\) and \(x_{i,S}\) for the fraction of element \(i\) in each phase,

\[
\mu_i^L=D_i+RT\ln x_{i,L},\qquad \mu_i^S=RT\ln x_{i,S}.
\]

**Equilibrium.** Moving a small amount \(\delta n\) of element \(i\) from liquid to solid changes the total Gibbs energy by \((\mu_i^S-\mu_i^L)\,\delta n\). At a minimum with both phases present this must vanish for either sign of \(\delta n\), so the potentials are equal:

\[
RT\ln\frac{x_{i,S}}{x_{i,L}}=D_i
\quad\Rightarrow\quad
\frac{x_{i,S}}{x_{i,L}}=K_i=\exp\left[\frac{H_i}{R}\left(\frac1T-\frac1{T_i}\right)\right].
\]

The last form follows from \(D_i/(RT)=(H_i/R)(1/T-1/T_i)\).

**Closure.** For silicon \(x_S=K_{\rm Si}x_L\), and for germanium \(1-x_S=K_{\rm Ge}(1-x_L)\). Adding the two removes \(x_S\):

\[
1=K_{\rm Si}x_L+K_{\rm Ge}(1-x_L)=K_{\rm Ge}+(K_{\rm Si}-K_{\rm Ge})x_L .
\]

The coexisting compositions are therefore

\[
x_L=\frac{1-K_{\rm Ge}}{K_{\rm Si}-K_{\rm Ge}},\qquad x_S=K_{\rm Si}\,x_L .
\]

**When the solution exists.** Between the two melting points \(D_{\rm Si}>0>D_{\rm Ge}\), so \(K_{\rm Si}>1>K_{\rm Ge}\). The numerator of \(x_L\) is then positive and smaller than the denominator, which gives \(0<x_L<1\). Also \(x_S>x_L\) because \(K_{\rm Si}>1\), and \(1-x_S=K_{\rm Ge}(1-x_L)>0\). The solid is richer in silicon.

This stationary point is a true minimum. Equal potentials mean that the tangents to the two curves meet the edges \(x=0\) and \(x=1\) at the same heights, so they are one line. Both curves bend upward everywhere and lie on or above that line, so no other phase or mixture of phases has a lower energy.

Below both melting points \(D_{\rm Si}\) and \(D_{\rm Ge}\) are both positive, \(g_L>g_S\) at every composition, and the alloy is a single solid. Above both melting points it is a single liquid for the same reason with the signs reversed.

**Answer to (a).** The two ratios are

\[
K_{\rm Si}=e^{7.024/12.056}=e^{0.5826}=1.791,\qquad
K_{\rm Ge}=e^{-7.302/12.056}=e^{-0.6057}=0.546 .
\]

They give

\[
x_L=\frac{0.4543}{1.2451}=0.365,\qquad x_S=1.7908\times0.3649=0.653 .
\]

For weighing out material, an atomic fraction \(x\) corresponds to the mass fraction \(xM_{\rm Si}/[xM_{\rm Si}+(1-x)M_{\rm Ge}]\), with \(M_{\rm Si}=28.09\) and \(M_{\rm Ge}=72.63\) g/mol. The liquid is 18.2 % silicon by mass and the solid 42.2 %.

**Answer to (b).** Let \(f\) be the share of all atoms that are in the solid. Conservation of silicon requires \(x_0=fx_S+(1-f)x_L\), where \(x_0=0.50\) is the overall composition. Hence

\[
f=\frac{x_0-x_L}{x_S-x_L}=\frac{0.5000-0.3649}{0.6534-0.3649}=0.468 .
\]

The compositions do not depend on \(x_0\) as long as it lies between \(x_L\) and \(x_S\); changing the charge within that range changes the amounts of the phases. As a separate test, the total Gibbs energy of this equimolar charge was minimized numerically over the amounts of Si and Ge in the solid, without imposing equal potentials. The minimum lies at \(x_L=0.3649\), \(x_S=0.6534\) and \(f=0.468\). These values are in the numerical output below.

## Comparison of the estimate with the solution

The estimate gave 0.361 and 0.658, against 0.365 and 0.653 from the full solution. Its separation, 0.297, is about 3 % larger than the solution's 0.2885.

The reason can be seen in a nearby symmetric case. At 1450 K the two exponents are almost opposite, so set \(\ln K_{\rm Si}=a\) and \(\ln K_{\rm Ge}=-a\). Then

\[
x_L=\frac{1-e^{-a}}{e^{a}-e^{-a}}=\frac{e^{a}-1}{e^{2a}-1}=\frac{1}{e^{a}+1},\qquad x_S=\frac{e^{a}}{e^{a}+1},
\]
\[
x_S-x_L=\frac{e^a-1}{e^a+1}=\tanh\frac a2=\frac a2-\frac{a^3}{24}+\dots
\]

In this case \(x^*=1/2\), and the estimate gives \(\tfrac14\cdot2a=a/2\), the first term of the series. With the mean exponent \(a=0.594\), that term is 0.297 and the next is \(-0.009\), which accounts for the difference. Physically, the curvature \(RT/[x(1-x)]\) is smallest at \(x=1/2\) and grows on either side. The parabolas keep the smallest value, resist separation too weakly, and put the phases too far apart. For \(a>2\) the estimate would even give a separation greater than one, whereas \(\tanh(a/2)\) stays below one.

**Near the melting point of silicon.** Here the situation is far from symmetric. Let \(T\) lie slightly below \(T_{\rm Si}\), so that \(\ln K_{\rm Si}=a\) is small, and write \(K_{\rm Ge}=e^{-b}\). From the solution, to first order in \(a\), the germanium fractions are

\[
1-x_L=\frac{K_{\rm Si}-1}{K_{\rm Si}-K_{\rm Ge}}\approx\frac{a}{1-e^{-b}},\qquad
1-x_S=e^{-b}(1-x_L)\approx\frac{a}{e^{b}-1}.
\]

Their difference is \(a(1-e^{-b})/(1-e^{-b})=a\). In the estimate, \(1-x^*=a/(a+b)\approx a/b\), and the separation is \(x^*(1-x^*)(a+b)\approx a\), which agrees. The positions do not. The estimate places the germanium fractions at \(a(1/b+1/2)\) in the liquid and \(a(1/b-1/2)\) in the solid.

At 1687 K,

\[
b=\frac{37\,000}{8.3145}\left(\frac1{1211}-\frac1{1687}\right)=1.04 .
\]

The solution then gives \(1-x_S\approx0.55\,a\) and the estimate \(0.46\,a\), so the estimate puts about 15 % too little germanium in the solid. In relative terms it does better at 1450 K, where its solid holds only about 1 % too little germanium. For \(b>2\) it would give the solid a negative germanium content near the melting point of silicon.

## The model beside the real alloy

Partly molten charges of this kind occur in the growth of bulk SiGe crystals from the melt. The result rests on the assumptions and on rough melting data. The effects of both can be sized for the same alloy.

**Non-ideal mixing.** Suppose mixing adds an enthalpy \(\Omega x(1-x)\) per mole of atoms in each phase, with rough values \(\Omega_L=6.5\) kJ/mol in the liquid and \(\Omega_S=3.5\) kJ/mol in the solid. For a whole phase this is \(\Omega n_{\rm Si}n_{\rm Ge}/n\). Its derivative with respect to \(n_{\rm Si}\) is

\[
\Omega\left(\frac{n_{\rm Ge}}{n}-\frac{n_{\rm Si}n_{\rm Ge}}{n^2}\right)=\Omega(1-x)(1-x)=\Omega(1-x)^2,
\]

and by symmetry the germanium potential gains \(\Omega x^2\). The equilibrium conditions become

\[
RT\ln\frac{x_S}{x_L}=D_{\rm Si}+\Omega_L(1-x_L)^2-\Omega_S(1-x_S)^2,
\]
\[
RT\ln\frac{1-x_S}{1-x_L}=D_{\rm Ge}+\Omega_Lx_L^2-\Omega_Sx_S^2 .
\]

Solved numerically, they give \(x_L=0.278\) and \(x_S=0.635\). The liquid moves by \(-0.087\) and the solid by only \(-0.019\). At this solution the added terms in the silicon equation amount to \(6.5\times0.722^2-3.5\times0.365^2=2.9\) kJ/mol: silicon is less welcome in the germanium-rich liquid than the ideal model supposes. The ratio \(x_S/x_L\) rises from 1.79 to 2.28, by 27 %, while \(x_L\) falls by 24 %. The solid composition, which is the product of the two, falls by only about 3 %. This small shift is a near cancellation: at 1450 K the liquid term alone would move \(x_S\) to 0.568 and the solid term alone to 0.726.

**Melting data.** An error of 1 kJ/mol in both fusion enthalpies, with the worst combination of signs, moves either composition by about 0.01. A heat-capacity difference of 2 J/(mol K) between liquid and solid, again with the worst signs, moves them by about 0.003. Both effects are small beside that of non-ideal mixing on the liquid.

**Slow diffusion in the solid.** Equilibrium at 1450 K requires the whole solid to have one composition. Suppose instead that the equimolar charge is cooled from the fully liquid state. The first crystals appear when \(x_L=x_0\), at the temperature where \(K_{\rm Si}x_0+K_{\rm Ge}(1-x_0)=1\). In the ideal model this is 1510 K, and those crystals have a silicon fraction of 0.759. To reach equilibrium at 1450 K they must exchange atoms with the liquid until their silicon fraction has fallen by 0.105. If diffusion in the solid is too slow for that, the crystals keep silicon-rich cores, and the average solid is not the one calculated in (a).

With these rough parameters and at 1450 K, the ideal model places the solid composition to about 0.02 and the liquid composition to about 0.1, relative to the regular-solution model. These figures depend on the rough mixing parameters: with \(\Omega_L=7.5\) and \(\Omega_S=2.5\) kJ/mol the liquid shifts by \(-0.12\) and the solid by \(-0.05\), and with 5.5 and 4.5 kJ/mol they shift by \(-0.05\) and \(+0.015\). The regular-solution model is itself an approximation, so these differences give only a rough scale of the error and are not bounds on the distance from a measured phase diagram. For choosing the composition of a melt from which a crystal with a silicon fraction near 0.65 is to grow, the non-ideality of both phases should be included. Correcting the liquid alone is not enough. With the crystal composition fixed at 0.65 and the temperature left free to adjust, the liquid and solid terms each lower the silicon fraction of the required melt, by similar amounts. Each alone lowers it by about 0.03, and together they take it from about 0.36 to about 0.30. This last value belongs to the regular-solution model with the rough parameters above; a melt composition for actual growth should be read from the measured phase diagram.

## Computed results

```
temperature: 1450 K
gas constant: 8.3145 J/(mol K)
RT: 12.056 kJ/mol
Si melting point (rough input): 1687 K
Si fusion enthalpy (rough input): 50 kJ/mol
Si fusion entropy: 29.64 J/(mol K)
Si G(liquid)-G(solid): 7.024 kJ/mol
Si ln K: 0.5826
Si K = solid/liquid ratio: 1.7908
Si molar mass (input): 28.09 g/mol
Ge melting point (rough input): 1211 K
Ge fusion enthalpy (rough input): 37 kJ/mol
Ge fusion entropy: 30.55 J/(mol K)
Ge G(liquid)-G(solid): -7.302 kJ/mol
Ge ln K: -0.6057
Ge K = solid/liquid ratio: 0.5457
Ge molar mass (input): 72.63 g/mol
1 - K_Ge: 0.4543
K_Si - K_Ge: 1.2451
liquid, Si atomic fraction: 0.3649
solid, Si atomic fraction: 0.6534
liquid, Si mass percent: 18.2 %
solid, Si mass percent: 42.2 %
minimization, liquid Si fraction: 0.3649
minimization, solid Si fraction: 0.6534
charge, overall Si atomic fraction: 0.50
solid share of the atoms in the charge: 0.468
minimization, solid share: 0.468
regular-solution parameter, liquid (rough): 6.5 kJ/mol
regular-solution parameter, solid (rough): 3.5 kJ/mol
regular solution, liquid Si fraction: 0.278
regular solution, solid Si fraction: 0.635
shift by non-ideality, liquid: -0.087
shift by non-ideality, solid: -0.019
heat-capacity difference tried: +/-2 J/(mol K)
largest resulting shift, liquid: 0.0025
largest resulting shift, solid: 0.0027
fusion-enthalpy error tried: +/-1 kJ/mol
largest resulting shift, liquid: 0.0107
largest resulting shift, solid: 0.0116
ideal liquidus temperature of the charge: 1510 K
first crystals, Si atomic fraction: 0.759
first crystals minus solid at 1450 K: +0.105
```
